# Wall flux of SiH₃ in a parallel-plate silane discharge

## Result

SiH₃ forms uniformly at the rate $g$ (number per volume and time) between two wide parallel plates at $x=\pm b$. It diffuses with coefficient $D$, is scavenged in the gas with mean time $\tau$, and is removed at each plate with wall velocity $k_w$. In the steady state each plate receives the net flux

$$J=\frac{gL\tanh(b/L)}{1+\dfrac{D}{Lk_w}\tanh(b/L)},\qquad L=\sqrt{D\tau}. \tag{1}$$

The premises are:

- The SiH₃ density $n$ varies along $x$ alone, and no gas flows along $x$.
- Scavenging is first order, with rate $n/\tau$; $D$, $\tau$ and the gas temperature are uniform.
- The mean free path is much shorter than $b$ and $L$.
- Both plates obey $J=k_w n$ at their surfaces.

Two limits follow.

- **Narrow gap**, $b\ll L$: $J\to gb/[1+b/(k_w\tau)]$. If also $b\ll k_w\tau$, then $J\to gb$. Here $b$ is the gas volume divided by the area of both plates.
- **Wide gap**, $b\gg L$: $J\to gL/[1+D/(Lk_w)]$. If also $k_w\gg D/L$, then $J\to gL$.

The reciprocal of (1) separates the effects of transport and wall:

$$\frac{g}{J}=\frac{1}{h}+\frac{1}{k_w\tau},\qquad h=L\tanh(b/L). \tag{2}$$

The first term is the transport term and the second is the wall term. The response to small changes is set by two numbers between 0 and 1:

$$\varphi=\frac{k_w\tau}{h+k_w\tau},\qquad q=\frac{2b/L}{\sinh(2b/L)}. \tag{3}$$

Here $\varphi$ is the share of the transport term in $g/J$. The exponents $\partial\ln J/\partial\ln(\cdot)$, with the other parameters held, are

| Parameter | Exponent of $J$ |
|---|---|
| $g$ | $1$ |
| $b$ | $\varphi q$ |
| $D$ | $\varphi(1-q)/2$ |
| $\tau$ | $1-\varphi(1+q)/2$ |
| $k_w$ | $1-\varphi$ |

None of these exponents is negative, so an increase of any one parameter raises the flux.

## Question

A model discharge has a plate gap $2b$ of 3 cm, a diffusion coefficient of 400 cm² s⁻¹, a scavenging time of 5 ms and a generation rate of 10¹⁵ cm⁻³ s⁻¹. The gas temperature is 500 K, and an SiH₃ radical striking a plate is removed with probability $s$ = 0.2. All these values are assumed. The mass of SiH₃ is 31.11 amu.

How does the flux to each plate respond to each of the following changes, made one at a time from this starting state?

1. The gap is doubled at fixed $g$.
2. The gap is doubled at fixed generation per plate area, $2gb$.
3. The scavenger density is doubled at fixed $D$ and $g$, so that $\tau$ halves.
4. The removal probability $s$ is halved.
5. The pressure is doubled at fixed temperature, composition and $g$. Scavenging is by binary collisions, so both $D$ and $\tau$ halve.

## Answer by reasoning

The wall velocity follows from the mean thermal speed $\bar v$:

$$k_w=\frac{s\bar v}{4(1-s/2)},\qquad \bar v=\sqrt{\frac{8k_BT}{\pi m}}. \tag{4}$$

At the start $\bar v$ = 583 m s⁻¹, $k_w$ = 32.4 m s⁻¹ and $L$ = 1.41 cm. Hence $\varphi$ = 0.936 and $q$ = 0.516. The wall term therefore has a share of 0.064 in $g/J$, and transport has the rest.

For a parameter multiplied by $r$, an exponent $a$ gives the estimate $r^a$ for the factor on $J$.

**Change 1: the flux rises, by less than a factor of 2.** Twice as many radicals form per plate area. The exponent $\varphi q$ is below 1, so a smaller fraction of them is removed at the plates. The estimate is $2^{\varphi q}$ = 1.40.

**Change 2: the flux falls, by less than half.** The wider gap acts as in change 1, but $g$ is halved. A factor between 1 and 2 is thus divided by 2. The estimate is $2^{\varphi q-1}$ = 0.699. The sign of the response to gap width therefore depends on whether generation per volume or per area is held.

**Change 3: the flux falls, by less than half.** A shorter lifetime reduces both $h$ and $k_w\tau$, and so raises both terms of (2). The exponent of $\tau$ lies between 0 and 1. The estimate is 0.818.

**Change 4: the flux falls, by a smaller fraction than $k_w$.** By (4), $k_w$ is multiplied by $(2-s)/(4-s)$ = 0.474. Only the wall term of (2) grows. The SiH₃ density at the plate, $J/k_w$, rises and offsets part of the lower removal probability. The estimate is 0.953.

**Change 5: the flux falls, by less than half.** The diffusion length halves, while $D/L$ stays fixed. Measured in diffusion lengths, the gap has doubled. The factor equals that of change 2, because the flux depends on lengths as follows: if $b$, $L$ and $k_w\tau$ are all multiplied by one number, (2) multiplies $J/g$ by that number. Halving $L$ and $k_w\tau$ at fixed $b$ thus gives half the value of $J/g$ found for doubled $b$. The estimate is again 0.699.

## Answer by calculation

Equation (1) gives the flux before and after each change.

| State | $L$ (cm) | $\tanh(b/L)$ | $D/(Lk_w)$ | $J$ (cm⁻² s⁻¹) | Factor on $J$ |
|---|---|---|---|---|---|
| Start | 1.41 | 0.786 | 0.0873 | 1.04 × 10¹⁵ | 1 |
| 1. Gap doubled, $g$ fixed | 1.41 | 0.972 | 0.0873 | 1.27 × 10¹⁵ | 1.22 |
| 2. Gap doubled, $2gb$ fixed | 1.41 | 0.972 | 0.0873 | 6.33 × 10¹⁴ | 0.609 |
| 3. $\tau$ halved | 1.00 | 0.905 | 0.123 | 8.14 × 10¹⁴ | 0.783 |
| 4. $s$ halved | 1.41 | 0.786 | 0.184 | 9.71 × 10¹⁴ | 0.933 |
| 5. Pressure doubled | 0.707 | 0.972 | 0.0873 | 6.33 × 10¹⁴ | 0.609 |

The signs and bounds agree with the reasoning. Each calculated factor lies below its estimate, for a reason proved in the last section. Of the four reductions, halving $s$ has the smallest effect in this model, since it acts through the small wall term.

At the start, the fraction $J/(gb)$ = 0.693 of the generated SiH₃ is removed at the plates, and the gas scavenges the rest. With the gap doubled, the fraction is 0.422. If the gap is widened without limit at fixed $g$, the flux approaches 1.30 × 10¹⁵ cm⁻² s⁻¹, which is 1.25 times its starting value.

## Proof of the flux formula

The steady balance of generation, diffusion and scavenging is

$$D\frac{d^2n}{dx^2}+g-\frac{n}{\tau}=0. \tag{5}$$

A uniform density $g\tau$ solves it without walls. The solution symmetric about the midplane is

$$n(x)=g\tau\left[1-A\cosh(x/L)\right]. \tag{6}$$

At $x=b$ the diffusive flux equals the wall loss, $-D\,dn/dx=k_wn$:

$$\frac{Dg\tau}{L}A\sinh(b/L)=k_wg\tau\left[1-A\cosh(b/L)\right].$$

Solving for $A$ gives

$$A=\frac{1}{\cosh(b/L)+\dfrac{D}{Lk_w}\sinh(b/L)}.$$

Since $D\tau/L=L$, the left side of the wall condition is $J=gLA\sinh(b/L)$. Dividing numerator and denominator by $\cosh(b/L)$ yields (1). Taking the reciprocal and using $D/L^2=1/\tau$ yields (2).

For the limits, $\tanh(b/L)\to b/L$ when $b\ll L$, and $\tanh(b/L)\to1$ when $b\gg L$.

## Proof of the wall velocity

Let the velocity distribution near the plate be nearly isotropic, so that the one-way fluxes toward and away from the plate are $n\bar v/4+J/2$ and $n\bar v/4-J/2$. Their difference is the net flux $J$. The plate removes the fraction $s$ of the incident flux:

$$J=s\left(\frac{n\bar v}{4}+\frac J2\right).$$

Solving for $J/n$ gives (4).

## Proof of the exponents and of the bound

With $u=b/L$, differentiation of $h=L\tanh u$ gives

$$\frac{\partial\ln h}{\partial\ln b}=\frac{u}{\sinh u\cosh u}=q,\qquad \frac{\partial\ln h}{\partial\ln L}=1-q.$$

By (2), $\ln J$ changes by $\varphi\,d\ln h+(1-\varphi)\,d\ln(k_w\tau)$ at fixed $g$. Because $L$ varies as $D^{1/2}$ and as $\tau^{1/2}$, the exponents of $D$ and $k_w$ follow at once. That of $\tau$ is

$$\frac{\varphi(1-q)}{2}+1-\varphi=1-\frac{\varphi(1+q)}{2}.$$

For the pressure $p$, both $D$ and $\tau$ vary as $1/p$. Minus the sum of their exponents is $-(1-\varphi q)$, the exponent used for change 5.

The estimates hold the exponents at their starting values. In fact $\varphi$ and $q$ move during a change. From (3),

$$\frac1\varphi-1=\frac{h}{k_w\tau}=\frac{D}{Lk_w}\tanh(b/L).$$

This ratio grows in all five changes, so $\varphi$ falls. The ratio $b/L$ grows in changes 1, 2, 3 and 5 and is fixed in change 4. Since $\sinh(y)/y$ increases with $y>0$, $q$ falls or stays fixed. The exponent $\varphi q$ of a rise in $b$ therefore shrinks along the way, while the exponents $1-\varphi(1+q)/2$, $1-\varphi$ and $1-\varphi q$ of the reductions grow. Each of these shifts lowers the final flux, so every estimate is an upper bound on the calculated factor.